# Binding energy of a hydrogenic donor: a numerical check

```python
"""Hydrogenic donor: binding = m/(2 eps^2) hartree, radius = eps/m bohr.
m: band mass / electron mass; eps: static relative permittivity.
Internal quantities are in atomic units; energies are from the band edge.
Independent diagonalizations and integrals test the formulas, and
several effects neglected by the simple model are sized separately.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KELVIN = const.k / const.e / HARTREE
PER_CM3 = (BOHR * 1e-8) ** 3
FIELD = HARTREE / (BOHR * 1e-8) * 1e-6

m, eps = 0.3, 10.0
binding = m / (2 * eps**2)
radius = eps / m


def radial_levels(mass, length, potential, ang=0, count=1):
    """Lowest radial levels by finite differences in a large sphere."""
    h = 0.0015 * length
    r = h * np.arange(1, int(25 * length / h))
    diagonal = (1 / (mass * h**2) + potential(r)
                + ang * (ang + 1) / (2 * mass * r**2))
    off = np.full(len(r) - 1, -1 / (2 * mass * h**2))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


# Levels for the example and for a different mass and permittivity
for mass, perm in ((m, eps), (0.1, 15.0)):
    levels = radial_levels(mass, perm / mass, lambda r: -1 / (perm * r),
                           count=2)
    expected = -mass / (2 * perm**2) / np.array([1, 4])
    assert np.allclose(levels, expected, rtol=1e-4, atol=0)
ground = radial_levels(m, radius, lambda r: -1 / (eps * r))[0]
p_level = radial_levels(m, radius, lambda r: -1 / (eps * r), ang=1)[0]
assert abs(p_level / (-binding / 4) - 1) < 1e-4

# Symbolic solution of the differential equation
rs, ms, es = sp.symbols("r m eps", positive=True)
wave = sp.exp(-ms * rs / es)
h_wave = (-sp.diff(rs**2 * sp.diff(wave, rs), rs) / (2 * ms * rs**2)
          - wave / (es * rs))
assert sp.simplify(h_wave / wave + ms / (2 * es**2)) == 0

# Mean kinetic and potential energies from the wavefunction
norm = quad(lambda x: x**2 * np.exp(-2 * x), 0, 40)[0]
kinetic = norm / norm / (2 * m * radius**2)
inverse_r = quad(lambda x: x * np.exp(-2 * x), 0, 40)[0] / norm / radius
potential_mean = -inverse_r / eps
assert abs(kinetic / binding - 1) < 1e-8
assert abs(potential_mean / (-2 * binding) - 1) < 1e-8

# Radius that contains 90 percent of the bound charge
x90 = brentq(lambda x: 1 - np.exp(-2*x) * (1 + 2*x + 2*x*x) - 0.9, 1, 6)
inside = quad(lambda x: 4 * x**2 * np.exp(-2 * x), 0, x90)[0]
assert abs(inside - 0.9) < 1e-8
r90 = x90 * radius * BOHR
atom_density = 0.05
cell_atoms = atom_density * (2 * r90) ** 3

# First-order effect of a cosine band, checked in momentum space
spacing = 5.0 / BOHR
D = spacing / radius
cos_mean = (1 + D + D**2 / 3) * np.exp(-D)
cos_quad = quad(lambda q: 32 / np.pi * q**2 / (1 + q**2) ** 4
                * np.sinc(q * D / np.pi), 0, 60, limit=400)[0]
assert abs(cos_mean - cos_quad) < 1e-7
band_gain = 1 / (2*m*radius**2) - 3 * (1 - cos_mean) / (m*spacing**2)


def mean_yukawa(length):
    """Mean of exp(-r/length)/r in the hydrogenic ground state."""
    return 4 / radius**3 / (2 / radius + 1 / length) ** 2


# Incomplete screening close to the donor core
core_results = []
for s_angstrom in (0.5, 1.0):
    s = s_angstrom / BOHR
    direct = quad(lambda r: 4 * r / radius**3
                  * np.exp(-2 * r / radius - r / s), 0, 40 * s)[0]
    assert abs(direct / mean_yukawa(s) - 1) < 1e-7
    first = (1 - 1 / eps) * mean_yukawa(s)

    def core_gain(strength):
        level = radial_levels(
            m, radius, lambda r: -1 / (eps * r)
            - strength * (1 - 1 / eps) * np.exp(-r / s) / r)[0]
        return ground - level

    # A weak perturbation must reproduce the first-order slope
    assert abs(core_gain(0.01) / (0.01 * first) - 1) < 0.03
    full = core_gain(1.0)
    assert full > first
    core_results.append((s_angstrom, first, full))


def gaussian_binding(m_t, m_l):
    """Anisotropic donor binding in a basis of ellipsoidal Gaussians."""
    alpha0 = np.geomspace(0.03, 600, 12) / radius**2
    ratios = np.array([0.5, 1, 2, 4, 8])
    al = np.repeat(alpha0, len(ratios))
    be = np.outer(alpha0, ratios).ravel()
    p, q = al[:, None] + al, be[:, None] + be
    S = np.pi**1.5 / (p * np.sqrt(q))
    T = S * (2 * np.outer(al, al) / (m_t * p)
             + np.outer(be, be) / (m_l * q))
    nodes, weights = np.polynomial.legendre.leggauss(48)
    V = np.zeros_like(S)
    for node, weight in zip((nodes + 1) / 2, weights / 2):
        V -= 2*np.pi*weight / (eps * (p * (1 - node**2) + q * node**2))
    scale = 1 / np.sqrt(np.diag(S))
    S = S * np.outer(scale, scale)
    H = (T + V) * np.outer(scale, scale)
    values, vectors = eigh(S)
    keep = values > 1e-9
    X = vectors[:, keep] / np.sqrt(values[keep])
    return -eigh(X.T @ H @ X, eigvals_only=True)[0]


# Anisotropy at fixed mean inverse mass
mass_ratio = 5.0
m_t = m * (2 + 1 / mass_ratio) / 3
m_l = mass_ratio * m_t


def ellipsoid_energy(c):
    root = np.sqrt(1 - c**2)
    attraction = np.arcsin(root) / (eps * root)
    kinetic_factor = (2 / m_t + 1 / (m_l * c**2)) / 6
    return -attraction**2 / (4 * kinetic_factor)


best = minimize_scalar(ellipsoid_energy, bounds=(0.1, 0.999),
                       method="bounded")
ellipsoid_binding = -best.fun
aniso_binding = gaussian_binding(m_t, m_l)
assert abs(gaussian_binding(m, m) / binding - 1) < 1e-3
assert binding < ellipsoid_binding < aniso_binding
assert aniso_binding / ellipsoid_binding < 1.05


def electron_density(eta, temperature):
    """Fermi-Dirac density; eta is chemical potential / temperature."""
    integral = quad(lambda y: 2 * y**2 / (np.exp(y**2) + np.exp(eta)),
                    0, 8)[0]
    return ((2 * m * temperature) ** 1.5 / (2 * np.pi**2)
            * np.exp(eta) * integral)


# Thermal ionization, counting only the lowest bound level of the donor:
# mass-action law against charge neutrality with Fermi-Dirac electrons.
# At 300 K excited levels also matter, and their sum needs a cutoff.
donors = 1e16 * PER_CM3
thermal = []
for kelvin in (300.0, 50.0):
    t = kelvin * KELVIN
    n_c = 2 * (m * t / (2 * np.pi)) ** 1.5
    K = n_c / 2 * np.exp(-binding / t)
    n = 2 * donors / (1 + np.sqrt(1 + 4 * donors / K))
    eta = brentq(lambda e: electron_density(e, t)
                 - donors / (1 + 2 * np.exp(e + binding / t)), -40, 0)
    assert abs(electron_density(eta, t) / n - 1) < 2e-3
    thermal.append((kelvin, t, n_c, n, eta))

# Linear free-electron screening at the higher temperature: a rough estimate,
# since the donor potential at one donor radius is about 3 kT
_, t, _, n_free, eta = thermal[0]
debye = np.sqrt(eps * t / (4 * np.pi * n_free))
step = 1e-3
response = (electron_density(eta + step, t)
            - electron_density(eta - step, t)) / (2 * step * t)
assert abs(np.sqrt(eps / (4*np.pi*response)) / debye - 1) < 3e-3
screen_loss = (1 / radius - mean_yukawa(debye)) / eps
screened = radial_levels(
    m, radius, lambda r: -np.exp(-r / debye) / (eps * r))[0]
assert abs((screened - ground) / screen_loss - 1) < 0.02

# Field that pulls the barrier top down to the unperturbed level in a
# one-dimensional cut along the field axis
critical = eps * binding**2 / 4
top = minimize_scalar(lambda x: 1 / (eps * x) + critical * x,
                      bounds=(0.1 * radius, 50 * radius),
                      method="bounded")
assert abs(top.fun / binding - 1) < 1e-6

# Tunnelling exponents at a lower field, in the same one-dimensional cut;
# in three dimensions the exponent with Coulomb attraction is larger
field = 0.01 / FIELD
assert field < critical
triangle = 4 * np.sqrt(2 * m) * binding**1.5 / (3 * field)
triangle_quad = quad(lambda x: 2 * np.sqrt(2 * m * max(
    binding - field * x, 0)), 0, binding / field)[0]
assert abs(triangle_quad / triangle - 1) < 1e-6
root = np.sqrt(binding**2 - 4 * field / eps)
x1, x2 = (binding - root) / (2*field), (binding + root) / (2*field)
coulomb_exp = quad(lambda x: 2 * np.sqrt(2 * m * max(
    binding - 1 / (eps * x) - field * x, 0)), x1, x2, limit=200)[0]
assert 0 < coulomb_exp < triangle

# Numerical example
print(f"Band mass: {m:.2f} m_e")
print(f"Relative permittivity: {eps:.1f}")
print(f"Hydrogen binding, fixed nucleus: {HARTREE / 2:.4f} eV")
print(f"Bohr radius: {BOHR:.4f} angstrom")
print(f"Energy factor m/eps^2: {m / eps**2:.5f}")
print(f"Length factor eps/m: {radius:.3f}")
print(f"Donor binding: {binding * HARTREE:.5f} eV")
print(f"Donor binding, converted: {binding * HARTREE * 1e3:.2f} meV")
print(f"Binding from diagonalization: {-ground * HARTREE:.5f} eV")
print(f"Donor radius: {radius * BOHR:.2f} angstrom")
print(f"Donor radius, converted: {radius * BOHR / 10:.3f} nm")
print(f"Mean kinetic energy: {kinetic * HARTREE:.5f} eV")
print(f"Mean potential energy: {potential_mean * HARTREE:.5f} eV")
print(f"1s to 2p spacing: {(p_level - ground) * HARTREE:.5f} eV")
print(f"Binding for permittivity 11: {m / 242 * HARTREE:.5f} eV")
print(f"90% charge radius / donor radius: {x90:.3f}")
print(f"90% charge radius: {r90:.1f} angstrom")
print(f"Cube edge, twice that radius: {2 * r90:.1f} angstrom")
print(f"Rough atomic density: {atom_density:.2f} angstrom^-3")
print(f"Atoms in that cube: {cell_atoms:.1e}")
print(f"Lattice spacing: {spacing * BOHR:.1f} angstrom")
print(f"First-order cosine-band gain: {band_gain * HARTREE:.5f} eV")
for s_angstrom, first, full in core_results:
    print(f"Core screening length: {s_angstrom:.1f} angstrom")
    print(f"  First-order binding gain: {first * HARTREE:.5f} eV")
    print(f"  Full binding gain: {full * HARTREE:.5f} eV")
print(f"Transverse mass: {m_t:.3f} m_e")
print(f"Longitudinal mass: {m_l:.3f} m_e")
print(f"Ellipsoid axis ratio: {best.x:.3f}")
print(f"Ellipsoid binding: {ellipsoid_binding * HARTREE:.5f} eV")
print(f"Anisotropic basis binding: {aniso_binding * HARTREE:.5f} eV")
print(f"Donor density: {donors / PER_CM3:.1e} cm^-3")
for kelvin, temp, n_c, n, _ in thermal:
    print(f"Temperature: {kelvin:.0f} K")
    print(f"  Thermal energy: {temp * HARTREE:.5f} eV")
    print(f"  Band density N_c: {n_c / PER_CM3:.3e} cm^-3")
    print(f"  Ionized fraction, lowest level only: {n / donors:.4f}")
print(f"Debye length at 300 K: {debye * BOHR:.1f} angstrom")
print(f"Binding loss by linear screening: {screen_loss * HARTREE:.5f} eV")
print(f"Barrier-suppression field, axial cut: {critical * FIELD:.4f} MV/cm")
print(f"Tunnelling test field: {field * FIELD:.3f} MV/cm")
print(f"Triangular tunnelling exponent: {triangle:.2f}")
print(f"Axial-cut exponent with Coulomb attraction: {coulomb_exp:.2f}")
print("tests ok")
```

Printed output:

```
Band mass: 0.30 m_e
Relative permittivity: 10.0
Hydrogen binding, fixed nucleus: 13.6057 eV
Bohr radius: 0.5292 angstrom
Energy factor m/eps^2: 0.00300
Length factor eps/m: 33.333
Donor binding: 0.04082 eV
Donor binding, converted: 40.82 meV
Binding from diagonalization: 0.04082 eV
Donor radius: 17.64 angstrom
Donor radius, converted: 1.764 nm
Mean kinetic energy: 0.04082 eV
Mean potential energy: -0.08163 eV
1s to 2p spacing: 0.03061 eV
Binding for permittivity 11: 0.03373 eV
90% charge radius / donor radius: 2.661
90% charge radius: 46.9 angstrom
Cube edge, twice that radius: 93.9 angstrom
Rough atomic density: 0.05 angstrom^-3
Atoms in that cube: 4.1e+04
Lattice spacing: 5.0 angstrom
First-order cosine-band gain: 0.00071 eV
Core screening length: 0.5 angstrom
  First-order binding gain: 0.00211 eV
  Full binding gain: 0.00326 eV
Core screening length: 1.0 angstrom
  First-order binding gain: 0.00762 eV
  Full binding gain: 0.02924 eV
Transverse mass: 0.220 m_e
Longitudinal mass: 1.100 m_e
Ellipsoid axis ratio: 0.567
Ellipsoid binding: 0.04729 eV
Anisotropic basis binding: 0.04736 eV
Donor density: 1.0e+16 cm^-3
Temperature: 300 K
  Thermal energy: 0.02585 eV
  Band density N_c: 4.123e+18 cm^-3
  Ionized fraction, lowest level only: 0.9775
Temperature: 50 K
  Thermal energy: 0.00431 eV
  Band density N_c: 2.806e+17 cm^-3
  Ionized fraction, lowest level only: 0.0323
Debye length at 300 K: 382.3 angstrom
Binding loss by linear screening: 0.00364 eV
Barrier-suppression field, axial cut: 0.0289 MV/cm
Tunnelling test field: 0.010 MV/cm
Triangular tunnelling exponent: 30.85
Axial-cut exponent with Coulomb attraction: 18.24
tests ok
```
